Grain-boundary barrier maximum at the critical doping

In a polycrystalline semiconductor film with grain size L, donor density N and Q_t deep electron traps per unit area of grain boundary, the barrier at the boundary first rises and then falls as N increases. With permittivity ε and elementary charge q > 0, the barrier energy is

E_B = q²L²N/(8ε)  for N ≤ Q_t/L,
E_B = q²Q_t²/(8εN)  for N ≥ Q_t/L.

Its maximum lies at the critical doping N* = Q_t/L and has the value E* = q²Q_tL/(8ε). The derivation below obtains both branches from charge balance and Poisson's equation. It then restores the free electrons that the simple model omits and derives limits for the height and the position of the peak.

1. Premises and conventions

(a) The film is a periodic row of equal grains. The boundaries are parallel planes of zero thickness, a distance L apart, and all quantities vary along the normal coordinate x alone. One boundary lies at x = 0 and the next at x = L.

(b) The grains contain a uniform density N of fully ionised donors. Each donor contributes a fixed charge +q and one electron. Holes are left out of the charge balance.

(c) Each boundary has Q_t traps per unit area. An empty trap is neutral and a filled trap carries charge −q. The number of filled traps per unit area is n_t.

(d) The traps are deep in the following sense: donor electrons occupy traps as long as empty traps remain. Electrons left over after all traps are filled stay in the grain.

(e) The depletion approximation holds. Next to each boundary lies a layer of width W without free electrons. Any remaining middle part of the grain is neutral.

(f) No voltage is applied. The grains are mirror-symmetric about their midplanes, and ε is the same throughout the film.

The electrostatic potential is ψ(x), and the conduction band edge is E_C(x) = constant − qψ(x). The barrier is an energy, defined as the band edge at the boundary minus the band edge at the middle of the grain:

E_B = E_C(0) − E_C(L/2).

Dividing E_B by q gives the same barrier as a voltage.

Premises (d) and (e) define the simple model of sections 2 to 5. Section 6 replaces them with thermal statistics.

2. Charge balance fixes the depleted width

One period of the film contains one grain and one boundary. Its donors supply NL electrons per unit area. By premise (d), the traps take all of these electrons if NL ≤ Q_t, and they take Q_t of them if NL ≥ Q_t. Both cases are contained in

n_t = min(NL, Q_t).   (1)

The negative charge on a boundary is balanced by the donors in the two depleted layers beside it. Each layer has NW donors per unit area, so

2NW = n_t, or W = n_t/(2N).   (2)

If NL ≤ Q_t, equation (2) gives W = L/2. The layers from the two ends of a grain then meet at its midplane, and the grain is fully depleted. If NL > Q_t, it gives W = Q_t/(2N) < L/2, and a neutral region of width L − 2W remains.

The doping that separates these cases satisfies NL = Q_t:

N* = Q_t/L.   (3)

At N* the donors supply one electron for each trap, and the depleted layers just meet.

3. Poisson's equation gives the barrier

It suffices to treat the half grain 0 < x < L/2, because the other half is its mirror image. Poisson's equation is εψ″ = −ρ, where ρ is the charge density. Since E_C = constant − qψ, it becomes

E_C″ = qρ/ε.   (4)

In the depleted layer ρ = qN, so

E_C″ = q²N/ε  for 0 < x < W.   (5)

The integration needs the slope at x = W. Mirror symmetry requires E_C′(L/2) = 0. If the grain is fully depleted, W = L/2, and the slope at W is zero. If a neutral region remains, ρ = 0 between W and L/2. The slope is constant there and equals its midplane value, zero. Both cases therefore have

E_C′(W) = 0.   (6)

Integrating (5) from x to W and using (6) gives

0 − E_C′(x) = (q²N/ε)(W − x),
E_C′(x) = −(q²N/ε)(W − x).   (7)

The band edge falls with distance from the boundary. A second integration from x to W gives

E_C(x) − E_C(W) = q²N(W − x)²/(2ε).   (8)

The band edge is flat between W and L/2, so E_C(W) = E_C(L/2). Setting x = 0 in (8) yields

E_B = q²NW²/(2ε).   (9)

Gauss's law at the boundary confirms the charge balance. The electric field is −ψ′ = E_C′/q. By (7) it equals −qNW/ε just to the right of the boundary, and by symmetry +qNW/ε just to the left. Its jump from left to right is −2qNW/ε. Gauss's law requires this jump to equal the sheet charge divided by ε, which is −qn_t/ε. The result is 2NW = n_t, in agreement with (2).

Substitution of W = n_t/(2N) into (9) gives one expression for all dopings:

E_B = q²n_t²/(8εN), with n_t = min(NL, Q_t).   (10)

For N ≤ N*, n_t = NL and

E_B = q²L²N/(8ε).   (11)

For N ≥ N*, n_t = Q_t and

E_B = q²Q_t²/(8εN).   (12)

On the first branch, the depleted width is fixed by the grain, and added donors increase the charge on both sides of the barrier. On the second branch, the trap charge is fixed, and added donors balance it within a narrower layer.

4. The maximum

At N = Q_t/L, branch (11) gives q²L²(Q_t/L)/(8ε) = q²Q_tL/(8ε). Branch (12) gives q²Q_t²L/(8εQ_t), which is the same value. The barrier is therefore continuous at N*.

Branch (11) increases with N and branch (12) decreases with N. The point where they meet is thus the one maximum:

E* = q²Q_tL/(8ε) at N* = Q_t/L.   (13)

The maximum is a kink. The slope dE_B/dN is +q²L²/(8ε) on the left. On the right it is −q²Q_t²/(8εN²), which becomes −q²L²/(8ε) at N*. The two slopes have equal magnitude and opposite sign. Setting a derivative to zero would therefore miss this maximum.

With the doping ratio r = N/N*, equations (11) to (13) take the form

E_B/E* = min(r, 1/r).   (14)

Doping a factor s above N* gives the same barrier as doping a factor s below it. The two films differ in their depleted width: below N* the whole grain is depleted, and above N* a neutral middle remains.

Three design relations follow.

• At fixed Q_t, a larger grain raises E* in proportion to L and lowers N* in proportion to 1/L. The product E*N* = q²Q_t²/(8ε) does not depend on L.

• At fixed N and Q_t, the barrier grows as L² until L reaches Q_t/N. For larger grains it stays at q²Q_t²/(8εN), because the depleted layers no longer meet.

• At fixed N and L, removing traps leaves the barrier unchanged as long as Q_t > NL, since the surplus traps are empty. Once Q_t < NL, the barrier falls as Q_t².

5. An independent check of the factor 8

The peak value can also be found without dividing the grain into layers. At N* the donors form a uniform positive background, and each boundary is a sheet with n_t = Q_t = N*L electrons per unit area. The periodic row of sheets has the Fourier series

Σ_j δ(x − jL) = (1/L)[1 + 2 Σ_m cos(2πmx/L)], m = 1, 2, 3, …

The constant term of the sheet charge cancels the donor charge. What remains is

ρ = −(2qQ_t/L) Σ_m cos(2πmx/L).

Equation (4) is solved term by term. Two integrations of a cosine multiply it by −(L/(2πm))², so

E_C(x) = constant + [q²Q_tL/(2π²ε)] Σ_m cos(2πmx/L)/m².

At x = 0 each cosine is 1, and at x = L/2 it is (−1)^m. In the difference the even terms cancel and each odd term counts twice:

E_B = [q²Q_tL/(π²ε)] (1 + 1/3² + 1/5² + …).

The sum over odd integers is π²/8. The result is E_B = q²Q_tL/(8ε), in agreement with (13).

6. Limits on the peak with free electrons included

Premises (d) and (e) are now dropped. In their place, electrons in the band follow Boltzmann statistics at temperature T, with effective density of states N_c. The traps share one energy level, a depth D below the band edge at the boundary. Their filled fraction is f = 1/(1 + exp[(E_t − E_F)/kT]), where E_t is the trap level, E_F is the Fermi level and k is Boltzmann's constant. No degeneracy factor is included. The other premises remain.

Let V(x) = E_C(x) − E_C(L/2), and let n_m be the electron density at the midplane. Then n = n_m exp(−V/kT), and (4) becomes

V″ = (q²/ε)[N − n_m exp(−V/kT)], with V = V′ = 0 at x = L/2.   (15)

Step 1: the midplane density satisfies n_m ≤ N. Suppose instead that n_m > N. Then V″ < 0 at the midplane, V becomes negative away from it, and n increases further. The density n would exceed N throughout the grain, leaving it negatively charged. The traps cannot balance this, because their charge is negative or zero. Hence n_m ≤ N. It follows from (15) that V ≥ 0 and n ≤ n_m throughout the grain.

Step 2: there is a first upper limit. Since n ≥ 0, equation (15) gives V″ ≤ q²N/ε. Two integrations over the half grain give

E_B ≤ q²NL²/(8ε) = rE*.   (16)

Step 3: there is a second upper limit. Multiplying (15) by V′ and integrating from the midplane gives

V′²/2 = (q²/ε){NV − n_m kT[1 − exp(−V/kT)]}.

By Gauss's law and symmetry, the slope next to the boundary has magnitude q²n_t/(2ε). Inserting it and solving for the first E_B gives

E_B = q²n_t²/(8εN) + (n_m/N) kT[1 − exp(−E_B/kT)].   (17)

The first term has the form of (10), with n_t now the thermal number of filled traps per unit area. The second lies between 0 and kT, because n_m ≤ N. With n_t ≤ Q_t this yields

E_B ≤ E*/r + kT.   (18)

Limit (16) rises with r and limit (18) falls with r. No barrier can exceed their crossing value. Writing t = kT/E*, the crossing obeys r = 1/r + t, or r² − tr − 1 = 0. Its positive root gives

E_max ≤ E*[t/2 + √(1 + t²/4)].   (19)

Step 4: there is a lower limit. Take N = N* and let u = 1 − f be the fraction of empty traps. The electrons missing from the traps are free, so uQ_t equals the integral of n over the grain. This integral is at most n_mL, and therefore n_m ≥ uN*.

The trap level is E_t = E_C(L/2) + E_B − D, and the midplane density is n_m = N_c exp{[E_F − E_C(L/2)]/kT}. The filled fraction then obeys

(1 − u)/u = (n_m/N_c) exp[(D − E_B)/kT].

Using n_m ≥ uN* and, from (16) at r = 1, E_B ≤ E*, one obtains

u²/(1 − u) ≤ κ, where κ = (N_c/N*) exp[−(D − E*)/kT].   (20)

The left side increases with u. The empty fraction is therefore at most the positive root of u² + κu − κ = 0:

u_m = [−κ + √(κ² + 4κ)]/2.   (21)

The second term in (17) is not negative, so the barrier at N* is at least q²n_t²/(8εN*), with n_t = (1 − u)Q_t. Hence

E_max ≥ E*(1 − u_m)².   (22)

Step 5: the position of the peak is also limited. At the peak, E_B is at least the right side of (22). Inserting this into (16) and (18) gives

(1 − u_m)² ≤ r ≤ 1/[(1 − u_m)² − t],   (23)

provided that (1 − u_m)² > t.

If t and κ both tend to zero, the limits (19), (22) and (23) close on E_max = E* and r = 1. Small t and small κ are therefore sufficient for the simple peak formula.

7. Illustration: a polycrystalline germanium film with 50 nm grains

Consider an n-type model film at T = 300 K with grain size L = 50 nm. The trap density is assumed to be Q_t = 2 × 10¹² cm⁻². The grains are assigned the static dielectric constant of bulk germanium, 16.2 (compiled value, Ioffe Institute), so ε = 16.2 ε₀.

The critical doping is

N* = Q_t/L = 4.00 × 10¹⁷ cm⁻³.

The peak barrier is

E* = q²Q_tL/(8ε) = 140 meV.

The simple model gives the following values around the peak:

• N = N*/4 = 1.00 × 10¹⁷ cm⁻³: W = 25 nm, E_B = 34.9 meV
• N = N*/2 = 2.00 × 10¹⁷ cm⁻³: W = 25 nm, E_B = 69.8 meV
• N = N* = 4.00 × 10¹⁷ cm⁻³: W = 25 nm, E_B = 140 meV
• N = 2N* = 8.00 × 10¹⁷ cm⁻³: W = 12.5 nm, E_B = 69.8 meV
• N = 4N* = 1.60 × 10¹⁸ cm⁻³: W = 6.25 nm, E_B = 34.9 meV

The limits of section 6 need two more parameters. The trap depth is assumed to be D = 0.45 eV, which lies within the germanium band gap of 0.66 eV (compiled value, Wing 2021). The effective density of states is assumed to be N_c = 10¹⁹ cm⁻³. With kT = 25.9 meV, they give

t = kT/E* = 0.185,
κ = 1.53 × 10⁻⁴,
u_m = 0.0123.

By (22) and (19), the largest barrier with free electrons included lies between 136 meV and 153 meV. By (23), it occurs at a doping between 3.90 × 10¹⁷ cm⁻³ and 5.06 × 10¹⁷ cm⁻³. The simple values E* and N* lie within these ranges. Because Q_t, D and N_c are assumed, the results belong to the model film.